Independent elements of the Fock matrix of CH₄

Problem. How many elements does Td symmetry leave independent in the minimal-basis Fock matrix F of CH₄ (C 1s, 2s, 2p and four H 1s)? Take real basis functions and a real, Hermitian, Td-invariant Fock operator, so that F is real symmetric.

Preparation. Write c for C 1s and sᵢ for the H 1s functions in the directions vᵢ = (1,1,1), (1,−1,−1), (−1,−1,1), (−1,1,−1). Replace the carbon 2s and 2p functions φ by the hybrids tᵢ = [φ(2s) + vᵢ·φ(2p)]/2. Each of the h = 24 operations g fixes c and permutes the tᵢ like the sᵢ. With μ, ν labelling these nine functions, invariance reads F(gμ,gν) = F(μ,ν). Thus F commutes with the permutation matrices, whose character χ(g) counts the fixed functions.

Class    E   8C₃   3C₂   6S₄   6σd
χ(g)     9    3     1     1     5
χ(g²)    9    3     9     1     9
A₁       1    1     1     1     1
T₂       3    0    −1    −1     1

Wrong attempt (its result is false).

(1) Since F is symmetric, it has one independent element per orbit of unordered pairs {μ,ν}, with μ = ν allowed.

(2) By Burnside's lemma, the number of orbits is the group average of the number of fixed pairs.

(3) Each member can be chosen in χ(g) ways, so g fixes χ(g)² pairs.

(4) Hence N = (1/h) Σ χ(g)² = 312/24 = 13. Wrong.

Symptom. According to line (3), the identity fixes 81 pairs. But nine functions form just 45 unordered pairs, the number of elements on and above the diagonal of F.

Faulty line. Line (3) counts fixed ordered pairs (μ,ν), whereas line (1) requires unordered ones. It counts a pair of distinct fixed functions twice and misses a pair whose members g exchanges. Line (4) therefore gives the number of orbits on ordered pairs, which is the dimension of the commutant without the condition Fᵀ = F.

Mended derivation. The functions fixed by g form χ(g)[χ(g) + 1]/2 unordered pairs. The χ(g²) − χ(g) functions moved by g but fixed by g² form half as many exchanged pairs. Together these make [χ(g)² + χ(g²)]/2 fixed pairs, so

N = Σ [χ(g)² + χ(g²)]/(2h) = (312 + 120)/48 = 9.

One element from each orbit is

F(c,c), F(c,t₁), F(c,s₁),
F(t₁,t₁), F(t₁,t₂), F(s₁,s₁), F(s₁,s₂),
F(t₁,s₁), F(t₁,s₂).

As a check, the table gives the decomposition 3A₁ + 2T₂, with multiplicities nₐ. Both irreducible representations are of real type. In a real symmetry-adapted basis where equivalent copies carry identical orthogonal matrices, Schur's lemma gives F = ⊕ Mₐ ⊗ 1. Here Mₐ is a real nₐ × nₐ matrix and 1 is the identity on the partner functions.

Arbitrary blocks hold Σ nₐ² = (1/h) Σ |χ(g)|² = 13 parameters, by character orthogonality. Symmetric blocks hold

Σ nₐ(nₐ + 1)/2 = 6 + 3 = 9,

in agreement with the orbit count.

Size of the error. The attempt gives 13 instead of 9, which is 4 too many, or 44%. The orbits of (c,t₁), (c,s₁), (t₁,s₁) and (t₁,s₂) were each counted again as their transposes. The excess equals Σ nₐ(nₐ − 1)/2, the number of parameters in antisymmetric blocks, and vanishes when no irreducible representation repeats. The four hydrogen functions alone span A₁ + T₂, so both counts give 2 for them and a trial on that block would not reveal the slip.